**Half of chelate removal versus first-arm opening**

The program compares the first-arm opening energy E1 with half the removal energy E_rem of a model bidentate ligand with two identical donors. To leading order in the bite mismatch, the difference is −(J + ε + S)/2, where J is the mutual weakening of the two bonds, ε the gauche cost of the ligand and S the strain from the mismatch. The program asserts that this estimate agrees with direct minimization, that the strain law converges as the mismatch shrinks, and that a separate three-dimensional construction gives the same chelate energy. It also asserts that the half rule returns when all three causes are removed, and that bending of the metal fragment can cancel or reverse the discrepancy if it couples to the sum of the two bond weights. That coupling is a model choice. On a linear R–M–R fragment the pushes of the two donors add as vectors, so the shift can be much smaller or have the opposite sign. For the example, the output gives E_rem = 1.397 eV, half of it 0.698 eV, and E1 = 0.597 eV. The sizes of the dipole, zero-point, rotational and translational effects are printed as estimates and are not tested. All parameters are round model values, not those of a computed compound.

## Check in Python

```python
"""
Result under test: half the removal energy of a symmetric bidentate ligand is
not generally the energy for opening its first arm. In the model below,
    E_open - E_remove/2 ~= -(J + gauche_cost + fit_strain)/2.
States: chelate (two donor bonds), open (one bond), separated (none).
D: depth of one donor bond; J: mutual weakening of two bonds;
phi: ligand backbone torsion; beta: donor-metal-donor angle;
q: bending of the metal fragment, with coupling c (zero in the base model)
to the sum of the bond weights. This scalar coupling is a model choice; on a
linear R-M-R fragment the pushes of the two donors would add as vectors.
Energies are in eV, lengths in nm and angles in radians unless printed otherwise.
The removal, first-arm and second-arm energies are potential-energy differences
between minima.
The parameters are round model values, not those of a computed compound.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar, brentq

BASE = dict(D=0.80, J=0.12, a=15.0, r0=0.21,
            beta0=math.radians(100.0), K=2.5,
            V1=0.08, V3=0.13, c=0.0, Kq=1.0)
CC, CN, THETA = 0.153, 0.147, math.radians(110.0)


def ligand_energy(phi, p):
    return (0.5*p["V1"]*(1 + math.cos(phi))
            + 0.5*p["V3"]*(1 + math.cos(3*phi)))


def bite(phi):
    along = CC - 2*CN*math.cos(THETA)
    across = CN*math.sin(THETA)
    return math.sqrt(along**2 + 2*across**2*(1 - math.cos(phi)))


def bond_weight(r, p):
    x = math.exp(-p["a"]*(r - p["r0"]))
    return 2*x - x*x


def donor_angle(r1, r2, phi):
    cosine = (r1*r1 + r2*r2 - bite(phi)**2)/(2*r1*r2)
    return math.acos(max(-1.0, min(1.0, cosine)))


def chelate_energy(x, p):
    r1, r2 = p["r0"] + 0.01*x[0], p["r0"] + 0.01*x[1]
    if min(r1, r2) < 0.05:
        return 1e3
    phi, q = x[2], x[3]
    w1, w2 = bond_weight(r1, p), bond_weight(r2, p)
    beta = donor_angle(r1, r2, phi)
    return (-p["D"]*(w1 + w2) + p["J"]*w1*w2
            + 0.5*p["K"]*(beta - p["beta0"])**2
            + ligand_energy(phi, p)
            + 0.5*p["Kq"]*q*q - p["c"]*q*(w1 + w2))


def open_energy(x, p):
    w = bond_weight(p["r0"] + 0.01*x[0], p)
    phi, q = x[1], x[2]
    return (-p["D"]*w + ligand_energy(phi, p)
            + 0.5*p["Kq"]*q*q - p["c"]*q*w)


def find_minimum(function, start):
    x = np.array(start, dtype=float)
    for size in (0.08, 0.02, 0.004):
        simplex = np.vstack([x, x + size*np.eye(len(x))])
        result = minimize(function, x, method="Nelder-Mead",
                          options=dict(initial_simplex=simplex, xatol=1e-9,
                                       fatol=1e-14, maxiter=4000, maxfev=6000))
        x = result.x
    return float(result.fun), x


def states(p):
    chelate, geometry = find_minimum(lambda x: chelate_energy(x, p),
                                     [0.0, 0.0, 1.1, 0.0])
    opened = min(find_minimum(lambda x: open_energy(x, p),
                              [0.1, phi, 0.0])[0] for phi in (1.1, 3.0))
    separated = minimize_scalar(lambda phi: ligand_energy(phi, p),
                                bounds=(2.3, 4.0), method="bounded",
                                options=dict(xatol=1e-11)).fun
    return chelate, opened, separated, geometry


def half_rule_difference(p):
    chelate, opened, separated, _ = states(p)
    return opened - chelate - 0.5*(separated - chelate)


def gauche(p):
    result = minimize_scalar(lambda phi: ligand_energy(phi, p),
                             bounds=(0.7, 1.5), method="bounded",
                             options=dict(xatol=1e-11))
    return float(result.x), float(result.fun)


def torsion_stiffness(phi, p):
    return -0.5*p["V1"]*math.cos(phi) - 4.5*p["V3"]*math.cos(3*phi)


def spring_prediction(p):
    phi, _ = gauche(p)
    slope = (CN*math.sin(THETA))**2*math.sin(phi)/bite(phi)
    ligand = slope**2/torsion_stiffness(phi, p)
    stretch = 2*p["a"]**2*(p["D"] - p["J"])
    half = p["beta0"]/2
    metal = (2*math.sin(half)**2/stretch
             + p["r0"]**2*math.cos(half)**2/p["K"])
    mismatch = 2*p["r0"]*math.sin(half) - bite(phi)
    return (mismatch**2/(2*(ligand + metal)),
            ligand/(ligand + metal), mismatch)


def with_mismatch(p, mismatch):
    changed = dict(p)
    phi, _ = gauche(p)
    changed["beta0"] = 2*math.asin((bite(phi) + mismatch)/(2*p["r0"]))
    return changed


# Base example: all three states from direct minimization.
E_c, E_o, E_f, x_c = states(BASE)
remove, first, second = E_f - E_c, E_o - E_c, E_f - E_o
difference = first - remove/2
phi_g, gauche_cost = gauche(BASE)
strain_spring, share_spring, mismatch = spring_prediction(BASE)
predicted = -0.5*(BASE["J"] + gauche_cost + strain_spring)
assert difference < 0
assert abs(difference - predicted) < 0.05*abs(difference)  # finite strain
assert abs(x_c[0] - x_c[1]) < 1e-4
anti_chelate, _ = find_minimum(lambda x: chelate_energy(x, BASE),
                               [0.0, 0.0, math.pi, 0.0])
assert anti_chelate > E_c - 1e-9

# The series-spring law must converge as the bite mismatch shrinks.
errors = []
for delta in (0.004, 0.002):
    trial = with_mismatch(BASE, delta)
    energy, _, _, geometry = states(trial)
    actual = energy + 2*trial["D"] - trial["J"] - gauche_cost
    formula, share, _ = spring_prediction(trial)
    errors.append(abs(actual/formula - 1))
    actual_share = (ligand_energy(geometry[2], trial) - gauche_cost)/actual
assert errors[1] < 0.03 and errors[1] < 0.65*errors[0]
assert abs(actual_share/share - 1) < 0.05


# Rebuild the symmetric chelate from atomic positions in three dimensions.
def cartesian_energy(x):
    phi, height = x[0], 0.1*x[1]
    n1 = np.array([-CC/2 + CN*math.cos(THETA), CN*math.sin(THETA), 0.0])
    n2 = np.array([CC/2 - CN*math.cos(THETA),
                   CN*math.sin(THETA)*math.cos(phi),
                   CN*math.sin(THETA)*math.sin(phi)])
    middle = 0.5*(n1 + n2)
    metal = middle + height*middle/np.linalg.norm(middle)
    v1, v2 = n1 - metal, n2 - metal
    r1, r2 = np.linalg.norm(v1), np.linalg.norm(v2)
    angle = math.acos(float(np.clip(np.dot(v1, v2)/(r1*r2), -1, 1)))
    m1 = BASE["D"]*((1-math.exp(-BASE["a"]*(r1-BASE["r0"])))**2 - 1)
    m2 = BASE["D"]*((1-math.exp(-BASE["a"]*(r2-BASE["r0"])))**2 - 1)
    return (m1 + m2 + BASE["J"]*m1*m2/BASE["D"]**2
            + 0.5*BASE["K"]*(angle-BASE["beta0"])**2
            + ligand_energy(phi, BASE))


E_cartesian, _ = find_minimum(cartesian_energy, [1.1, 1.4])
assert abs(E_cartesian - E_c) < 1e-8

# Remove all causes, then restore each one alone.
neutral = dict(BASE, J=0.0, V1=0.0)
neutral = with_mismatch(neutral, 0.0)
neutral_difference = half_rule_difference(neutral)
assert abs(neutral_difference) < 1e-8
only_J = half_rule_difference(dict(neutral, J=BASE["J"]))
assert abs(only_J + BASE["J"]/2) < 1e-8
only_gauche = half_rule_difference(
    with_mismatch(dict(neutral, V1=BASE["V1"]), 0.0))
assert abs(only_gauche + gauche_cost/2) < 1e-8
only_misfit = half_rule_difference(with_mismatch(neutral, mismatch))
assert only_misfit < -1e-3

# Energy ledger at the chelate minimum, compared with the three-state result.
r1, r2 = BASE["r0"] + 0.01*x_c[0], BASE["r0"] + 0.01*x_c[1]
w1, w2 = bond_weight(r1, BASE), bond_weight(r2, BASE)
beta = donor_angle(r1, r2, x_c[2])
ligand_cost = ligand_energy(x_c[2], BASE)
stretch_cost = BASE["D"]*(2 - w1 - w2)
angle_cost = 0.5*BASE["K"]*(beta - BASE["beta0"])**2
weakening = BASE["J"]*w1*w2
ledger = ligand_cost + stretch_cost + angle_cost + weakening
assert abs(difference + ledger/2) < 1e-8
vertical = open_energy([0.0, x_c[2], 0.0], BASE) - E_c

# Bending coupled to the summed bond weights can cancel or reverse the discrepancy.
bending = dict(BASE, c=0.30)
bending_shift = half_rule_difference(bending) - difference
bending_formula = bending["c"]**2/(2*bending["Kq"])
assert abs(bending_shift/bending_formula - 1) < 0.06
c_cancel = brentq(lambda c: half_rule_difference(dict(BASE, c=c)),
                  0.2, 0.7, xtol=1e-7)
g_cancel = c_cancel**2/(2*BASE["Kq"])
assert abs(g_cancel/(-difference) - 1) < 0.06
reversed_difference = half_rule_difference(dict(BASE, c=0.60))
assert reversed_difference > 0

# Sizes of effects left out of the base potential-energy model.
T, pressure = 400.0, const.torr
kT = const.k*T/const.e
boltzmann_error = math.exp(-difference/kT)
dipole_free, dipole_complex, separation = 1.0, 4.0, 0.50
debye = 1e-21/const.c
dipole_energy = (2*dipole_free*dipole_complex*debye**2
                 / (4*math.pi*const.epsilon_0*(separation*1e-9)**3)/const.e)
stretch_mass, pair_mass = 12.0, 60.0


def zero_point(depth):
    stiffness = 2*BASE["a"]**2*depth*const.e*1e18
    omega = math.sqrt(stiffness/(stretch_mass*const.atomic_mass))
    return 0.5*const.hbar*omega/const.e


zero_point_shift = zero_point(BASE["D"]) - zero_point(BASE["D"]-BASE["J"])
well_width = math.sqrt(2*math.pi*kT/torsion_stiffness(phi_g, BASE))
rotor_gain = kT*math.log(2*math.pi/well_width)
wavelength = const.h/math.sqrt(2*math.pi*pair_mass*const.atomic_mass*const.k*T)
translation_gain = kT*math.log(const.k*T/(pressure*wavelength**3))
angles = np.linspace(phi_g, math.pi, 2001)
torsion_barrier = max(ligand_energy(v, BASE) for v in angles) - gauche_cost
to_kj = const.e*const.N_A/1000


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Input bond depth D", BASE["D"], "eV", 2)
show("Input mutual weakening J", BASE["J"], "eV", 2)
show("Input Morse range a", BASE["a"], "1/nm", 1)
show("Input bond length r0", BASE["r0"], "nm", 3)
show("Input preferred angle", math.degrees(BASE["beta0"]), "deg", 1)
show("Input angle stiffness K", BASE["K"], "eV/rad^2", 2)
show("Input torsion V1", BASE["V1"], "eV", 2)
show("Input torsion V3", BASE["V3"], "eV", 2)
show("Input C-C length", CC, "nm", 3)
show("Input C-N length", CN, "nm", 3)
show("Input N-C-C angle", math.degrees(THETA), "deg", 1)
show("Gauche torsion", math.degrees(phi_g), "deg", 2)
show("Gauche cost", gauche_cost, "eV")
show("Bite mismatch", mismatch, "nm", 5)
show("Spring estimate of fit strain", strain_spring, "eV")
show("Spring ligand share", share_spring, "(fraction)", 3)
show("Chelate torsion", math.degrees(x_c[2]), "deg", 2)
show("Chelate donor angle", math.degrees(beta), "deg", 2)
show("Chelate bond length", r1, "nm", 5)
show("Ligand energy in chelate", ligand_cost, "eV")
show("Bond stretch cost", stretch_cost, "eV")
show("Donor angle cost", angle_cost, "eV")
show("Mutual weakening in chelate", weakening, "eV")
show("Removal energy", remove, "eV")
show("Removal energy converted", remove*to_kj, "kJ/mol", 1)
show("Half removal energy", remove/2, "eV")
show("Half removal converted", remove*to_kj/2, "kJ/mol", 1)
show("First-arm opening energy", first, "eV")
show("Opening energy converted", first*to_kj, "kJ/mol", 1)
show("Second-arm energy", second, "eV")
show("Opening minus half removal", difference, "eV")
show("Spring estimate of difference", predicted, "eV")
show("Frozen-ligand opening", vertical, "eV")
show("Difference, all causes off", abs(neutral_difference), "eV", 7)
show("Difference, only J", only_J, "eV")
show("Difference, only gauche cost", only_gauche, "eV")
show("Difference, only bite misfit", only_misfit, "eV")
show("Temperature", T, "K", 0)
show("Pressure", pressure/const.torr, "Torr", 1)
show("Half-rule Boltzmann error", boltzmann_error, "(factor)", 1)
show("Metal bending coupling c", bending["c"], "eV/rad", 2)
show("Metal bending stiffness", BASE["Kq"], "eV/rad^2", 2)
show("Metal bending shift", bending_shift, "eV")
show("Bending energy g to cancel", g_cancel, "eV")
show("Difference at c=0.60 eV/rad", reversed_difference, "eV")
show("Dangling-arm dipole", dipole_free, "D", 1)
show("Bound-fragment dipole", dipole_complex, "D", 1)
show("Dipole separation", separation, "nm", 2)
show("Aligned dipole attraction", dipole_energy, "eV")
show("Stretch reduced mass", stretch_mass, "u", 1)
show("Stretch zero-point shift from J alone", zero_point_shift, "eV", 5)
show("Free-energy gain per free rotor", rotor_gain, "eV")
show("Separating-pair reduced mass", pair_mass, "u", 1)
show("Translational free-energy gain", translation_gain, "eV")
show("Dangling-arm torsion barrier", torsion_barrier, "eV")
print("verified")
```

It prints:

```
Input bond depth D: 0.80 eV
Input mutual weakening J: 0.12 eV
Input Morse range a: 15.0 1/nm
Input bond length r0: 0.210 nm
Input preferred angle: 100.0 deg
Input angle stiffness K: 2.50 eV/rad^2
Input torsion V1: 0.08 eV
Input torsion V3: 0.13 eV
Input C-C length: 0.153 nm
Input C-N length: 0.147 nm
Input N-C-C angle: 110.0 deg
Gauche torsion: 63.53 deg
Gauche cost: 0.0589 eV
Bite mismatch: 0.02944 nm
Spring estimate of fit strain: 0.0251 eV
Spring ligand share: 0.355 (fraction)
Chelate torsion: 74.76 deg
Chelate donor angle: 94.84 deg
Chelate bond length: 0.20643 nm
Ligand energy in chelate: 0.0690 eV
Bond stretch cost: 0.0049 eV
Donor angle cost: 0.0101 eV
Mutual weakening in chelate: 0.1193 eV
Removal energy: 1.3968 eV
Removal energy converted: 134.8 kJ/mol
Half removal energy: 0.6984 eV
Half removal converted: 67.4 kJ/mol
First-arm opening energy: 0.5968 eV
Opening energy converted: 57.6 kJ/mol
Second-arm energy: 0.8000 eV
Opening minus half removal: -0.1016 eV
Spring estimate of difference: -0.1020 eV
Frozen-ligand opening: 0.6658 eV
Difference, all causes off: 0.0000000 eV
Difference, only J: -0.0600 eV
Difference, only gauche cost: -0.0295 eV
Difference, only bite misfit: -0.0129 eV
Temperature: 400 K
Pressure: 1.0 Torr
Half-rule Boltzmann error: 19.1 (factor)
Metal bending coupling c: 0.30 eV/rad
Metal bending stiffness: 1.00 eV/rad^2
Metal bending shift: 0.0446 eV
Bending energy g to cancel: 0.1024 eV
Difference at c=0.60 eV/rad: 0.0772 eV
Dangling-arm dipole: 1.0 D
Bound-fragment dipole: 4.0 D
Dipole separation: 0.50 nm
Aligned dipole attraction: 0.0399 eV
Stretch reduced mass: 12.0 u
Stretch zero-point shift from J alone: 0.00138 eV
Free-energy gain per free rotor: 0.0796 eV
Separating-pair reduced mass: 60.0 u
Translational free-energy gain: 0.8303 eV
Dangling-arm torsion barrier: 0.0921 eV
verified
```
